# The warped muffin-tin correction to the APW matrix

## Premises and conventions

An electron of mass $m$ moves in a real, local, lattice-periodic potential $V(\mathbf r)$. Spin and relativistic terms are left out, so the Hamiltonian is $H=-b\nabla^2+V$ with $b=\hbar^2/2m$. The primitive cell has volume $\Omega$, and $\mathbf G$ and $\mathbf q$ denote reciprocal-lattice vectors. The Fourier convention for a periodic function is

$$A(\mathbf r)=\sum_{\mathbf G}A(\mathbf G)\,e^{i\mathbf G\cdot\mathbf r},\qquad A(\mathbf G)=\frac1\Omega\int_\Omega A(\mathbf r)\,e^{-i\mathbf G\cdot\mathbf r}\,d^3r. \tag{1}$$

The derivation rests on four premises.

1. The cell contains non-overlapping spheres of radii $R_\alpha$ centred at $\boldsymbol\tau_\alpha$. The remainder is the interstitial region $I$, of volume $f_I\Omega$.
2. Inside sphere $\alpha$ the potential is a spherical function $V_\alpha(\rho)$, where $\boldsymbol\rho=\mathbf r-\boldsymbol\tau_\alpha$. It has at most a Coulomb singularity at the centre.
3. In $I$ the potential is a bounded function $V_I(\mathbf r)$, which need not be constant.
4. The basis is a finite set of augmented plane waves (APWs) with wave vectors $\mathbf k_i=\mathbf k+\mathbf G_i$, at a fixed Bloch vector $\mathbf k$. At the energies considered, none of the radial solutions used to build them vanishes on its sphere.

A potential that obeys premises 2 and 3 is called a *warped muffin-tin potential*. Its muffin-tin reference $V_{\rm MT}$ has the same $V_\alpha$ in the spheres and a constant $V_0$ in $I$. Let $\theta(\mathbf r)$ be the periodic step function that equals 1 in $I$ and 0 in the spheres. Then

$$V=V_{\rm MT}+\theta\,V_{\rm pw},\qquad V_{\rm pw}(\mathbf r)=V_I(\mathbf r)-V_0\quad\text{for }\mathbf r\in I. \tag{2}$$

To have a plane-wave expansion, $V_{\rm pw}$ must be defined in the whole cell, but equation (2) fixes it in $I$ alone. The values assigned to it inside the spheres are its *continuation*. Any real, square-integrable continuation is admitted.

## Fourier coefficients of the step function

Write $\Theta(\mathbf G)$ for the Fourier coefficients of $\theta$. An integral over $I$ equals the integral over the cell minus the integrals over the spheres, and since the spheres do not overlap, no volume is subtracted twice. The cell integral of $e^{-i\mathbf G\cdot\mathbf r}$ is $\Omega\,\delta_{\mathbf G,0}$. For a sphere of radius $R$ at the origin, integrating first over angles gives

$$4\pi\int_0^R\frac{\sin G\rho}{G\rho}\,\rho^2\,d\rho=\frac{4\pi R^3}{3}F(GR),\qquad F(x)=\frac{3(\sin x-x\cos x)}{x^3}, \tag{3}$$

with $F(0)=1$. Moving the centre to $\boldsymbol\tau_\alpha$ multiplies this by $e^{-i\mathbf G\cdot\boldsymbol\tau_\alpha}$. With the volume fractions $f_\alpha=4\pi R_\alpha^3/3\Omega$,

$$\Theta(\mathbf G)=\frac1\Omega\int_I e^{-i\mathbf G\cdot\mathbf r}\,d^3r=\delta_{\mathbf G,0}-\sum_\alpha f_\alpha\,e^{-i\mathbf G\cdot\boldsymbol\tau_\alpha}F(GR_\alpha). \tag{4}$$

In particular $\Theta(0)=f_I$. Because $\theta^2=\theta$, Parseval's theorem also gives $\sum_{\mathbf G}|\Theta(\mathbf G)|^2=f_I$.

## The APW matrix of the muffin-tin reference

For a trial energy $E$, let $u_{\alpha l}(\rho,E)$ be the real solution, regular at the origin, of

$$-\frac{b}{\rho^2}\left(\rho^2u'\right)'+\left[\frac{b\,l(l+1)}{\rho^2}+V_\alpha(\rho)-E\right]u=0, \tag{5}$$

where a prime denotes $\partial/\partial\rho$. The APW $\phi_i$ is the plane wave $\Omega^{-1/2}e^{i\mathbf k_i\cdot\mathbf r}$ in $I$. In sphere $\alpha$ it is

$$\phi_i=\frac{e^{i\mathbf k_i\cdot\boldsymbol\tau_\alpha}}{\sqrt\Omega}\sum_{l=0}^\infty(2l+1)\,i^l\,j_l(k_iR_\alpha)\,\frac{u_{\alpha l}(\rho,E)}{u_{\alpha l}(R_\alpha,E)}\,P_l(\hat{\mathbf k}_i\cdot\hat{\boldsymbol\rho}), \tag{6}$$

where $j_l$ is a spherical Bessel function and $P_l$ a Legendre polynomial. At $\rho=R_\alpha$ this is the Rayleigh expansion of the plane wave, so $\phi_i$ is continuous. Its radial derivative may jump. The construction involves $V_\alpha$ and $E$ but does not involve $V_I$, so at a given $E$ the warped potential and its reference have the same basis.

A Bloch solution of energy $E$ makes $\int_\Omega[\,b|\nabla\psi|^2+(V-E)|\psi|^2]\,d^3r$ stationary among continuous Bloch functions. This form contains no second derivatives and therefore admits functions with a kink. Inserting $\psi=\sum_jc_j\phi_j$ and varying $c_i^*$ at fixed $E$ gives $M(E)\,c=0$, with the Hermitian matrix

$$M_{ij}(E)=\int_\Omega\left[b\,\nabla\phi_i^*\cdot\nabla\phi_j+(V-E)\,\phi_i^*\phi_j\right]d^3r. \tag{7}$$

First take $V=V_{\rm MT}$. In $I$ the gradients bring down the wave vectors, and the integral is $(b\,\mathbf k_i\cdot\mathbf k_j+V_0-E)\,\Theta(\mathbf G_i-\mathbf G_j)$. In a sphere, Green's first identity turns (7) into the volume integral of $\phi_i^*(H-E)\phi_j$, which vanishes by (5), plus the surface integral $b\oint\phi_i^*\,\partial_\rho\phi_j\,dS$. The latter follows from (6) and the orthogonality relation

$$\int P_l(\hat{\mathbf k}_i\cdot\hat{\boldsymbol\rho})\,P_{l'}(\hat{\mathbf k}_j\cdot\hat{\boldsymbol\rho})\,d^2\hat\rho=\frac{4\pi}{2l+1}\,\delta_{ll'}\,P_l(\cos\gamma_{ij}),$$

in which $\gamma_{ij}$ is the angle between $\mathbf k_i$ and $\mathbf k_j$. Adding the regions,

$$M^{\rm MT}_{ij}=(b\,\mathbf k_i\cdot\mathbf k_j+V_0-E)\,\Theta(\mathbf G_i-\mathbf G_j)+b\sum_{\alpha,l}B^{\alpha l}_{ij}\,L_{\alpha l}(E). \tag{8}$$

Here $L_{\alpha l}=u'_{\alpha l}/u_{\alpha l}$ at $\rho=R_\alpha$ is the logarithmic derivative, and the energy-independent coefficients are

$$B^{\alpha l}_{ij}=\frac{4\pi R_\alpha^2}{\Omega}\,e^{-i(\mathbf G_i-\mathbf G_j)\cdot\boldsymbol\tau_\alpha}\,(2l+1)\,P_l(\cos\gamma_{ij})\,j_l(k_iR_\alpha)\,j_l(k_jR_\alpha). \tag{9}$$

If one of the wave vectors is zero, the terms with $l>0$ vanish and the angle is not needed.

## The warping matrix

Expression (7) is linear in $V$, and the basis is unchanged by the warping. Equation (2) therefore gives $M=M^{\rm MT}+W$, where $W_{ij}=\int_\Omega\phi_i^*\,\theta V_{\rm pw}\,\phi_j\,d^3r$. The factor $\theta$ removes the spheres from the integral, and with them the augmented parts of the basis functions. In $I$ both functions are plane waves, and $\mathbf k$ cancels from their product:

$$W_{ij}=\frac1\Omega\int_I V_{\rm pw}(\mathbf r)\,e^{-i(\mathbf G_i-\mathbf G_j)\cdot\mathbf r}\,d^3r. \tag{10}$$

Now insert the Fourier series of $V_{\rm pw}$. It converges in the mean square, so it may be integrated term by term against a bounded function. The term $\mathbf G$ contains the integral (4) at the wave vector $\mathbf G_i-\mathbf G_j-\mathbf G$. Hence

$$\boxed{\,W_{ij}=\sum_{\mathbf G}V_{\rm pw}(\mathbf G)\,\Theta(\mathbf G_i-\mathbf G_j-\mathbf G)\,} \tag{11}$$

and the energies of the warped potential in this basis are the roots of

$$\det\left[M^{\rm MT}(E)+W\right]=0. \tag{12}$$

No expansion in the strength of the warping has been made. The element $W_{ij}$ is the Fourier coefficient of the product $\theta V_{\rm pw}$ at $\mathbf q=\mathbf G_i-\mathbf G_j$, and we also write it as $W(\mathbf q)$. It depends on neither $E$ nor $\mathbf k$, so one table of $W(\mathbf q)$ serves for all energies and Bloch vectors. Since $\theta V_{\rm pw}$ is real, $W(-\mathbf q)=W(\mathbf q)^*$ and the matrix is Hermitian.

## Independence of the continuation

Let two continuations differ by a function $D(\mathbf r)$. They agree in $I$, so $D$ vanishes wherever $\theta$ does not, and $\theta D=0$ throughout the cell. The step from (10) to (11), applied to $D$, gives

$$\sum_{\mathbf G}D(\mathbf G)\,\Theta(\mathbf q-\mathbf G)=\frac1\Omega\int_\Omega\theta D\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r=0 \tag{13}$$

for every $\mathbf q$. The two sets of coefficients $V_{\rm pw}(\mathbf G)$ thus yield the same $W$, and the same roots of (12).

The individual coefficients do change. Adding a constant $d$ inside all spheres means $D=d\,(1-\theta)$, which changes $V_{\rm pw}(\mathbf G)$ by $d\,[\delta_{\mathbf G,0}-\Theta(\mathbf G)]$. For this choice (13) reads $\sum_{\mathbf G}\Theta(\mathbf G)\Theta(\mathbf q-\mathbf G)=\Theta(\mathbf q)$, the Fourier form of $\theta^2=\theta$.

The proof uses the complete sum. If (11) is cut off at $|\mathbf G|\le G_c$, giving $W_c(\mathbf q)$, the Cauchy–Schwarz inequality and $\sum|\Theta|^2=f_I$ bound the omitted part:

$$|W(\mathbf q)-W_c(\mathbf q)|^2\le f_I\sum_{|\mathbf G|>G_c}|V_{\rm pw}(\mathbf G)|^2. \tag{14}$$

The right side tends to zero as $G_c\to\infty$ for every admitted continuation. At a finite cutoff it depends on the continuation, and it is smaller for one that has less Fourier weight beyond $G_c$.

## The diagonal elements and the energy zero

Let $\bar V_I=(f_I\Omega)^{-1}\int_IV_I\,d^3r$ be the interstitial average of the potential. For $i=j$ the exponential in (10) equals 1, so all diagonal elements have the common value

$$W_{ii}=\sum_{\mathbf G}V_{\rm pw}(\mathbf G)\,\Theta(-\mathbf G)=f_I\,(\bar V_I-V_0). \tag{15}$$

They vanish if and only if the muffin-tin zero $V_0$ is the interstitial average. This condition differs from $V_{\rm pw}(0)=0$. The coefficient $V_{\rm pw}(0)$ is an average over the whole cell, and the constant $d$ above shifts it by $d\,(1-f_I)$ without affecting $W_{ii}$.

The choice of $V_0$ does not affect the roots of (12). Raise $V_0$ by $\delta$ while holding the actual potential $V$ fixed. Then (8) gains $\delta\,\Theta(\mathbf G_i-\mathbf G_j)$. At the same time $V_{\rm pw}$ is lowered by $\delta$, so (11) loses the same amount. The choice of $V_0$ decides how the matrix is divided into reference and perturbation, while the sum stays fixed.

## The first-order energy shift

### The energy derivative of the matrix

The matrix $M^{\rm MT}$ depends nonlinearly on $E$ through the logarithmic derivatives. To find how a root moves, we need $dM^{\rm MT}/dE$, and we show that it is minus the overlap matrix of the APWs.

The overlap $S_{ij}=\int_\Omega\phi_i^*\phi_j\,d^3r$ follows from (4), (6) and the same angular integration as before:

$$S_{ij}=\Theta(\mathbf G_i-\mathbf G_j)+\sum_{\alpha,l}B^{\alpha l}_{ij}N_{\alpha l},\qquad N_{\alpha l}=\frac{\int_0^{R_\alpha}u_{\alpha l}^2\,\rho^2\,d\rho}{R_\alpha^2\,u_{\alpha l}(R_\alpha)^2}. \tag{16}$$

It is positive definite, because $c^\dagger Sc=\int_\Omega|\psi|^2d^3r$ and distinct plane waves are linearly independent on $I$.

Differentiate (5) with respect to $E$ and write $\dot u=\partial u/\partial E$. The result is (5) with $\dot u$ in place of $u$ and with $u$ on the right-hand side. Multiply this equation by $\rho^2u$, multiply (5) by $\rho^2\dot u$, and subtract. The potential and centrifugal terms cancel, leaving

$$-b\left[\rho^2\,(u\dot u'-\dot u\,u')\right]'=\rho^2u^2.$$

Integrate from 0 to $R_\alpha$. The lower limit contributes nothing for a regular solution. At the upper limit $u\dot u'-\dot u\,u'=u^2\,dL/dE$, and so

$$b\,\frac{dL_{\alpha l}}{dE}=-N_{\alpha l}. \tag{17}$$

Differentiating (8) and comparing with (16) now gives

$$\frac{dM^{\rm MT}}{dE}=-S. \tag{18}$$

Equation (17) holds for each $l$ separately, so (18) remains true when the sums in (8) and (16) are cut at the same $l$.

### A non-degenerate level

Let $E_0$ be a root of the reference problem whose null space is spanned by one vector $c$. Scale the warping by a parameter $\lambda$ and consider

$$\left[M^{\rm MT}(E(\lambda))+\lambda W\right]c(\lambda)=0,\qquad E(0)=E_0,\quad c(0)=c.$$

The eigenvalue of the bracketed matrix that vanishes at $E_0$ and $\lambda=0$ is simple. Its derivative with respect to $E$ is $-c^\dagger Sc/c^\dagger c$, which is not zero. By the implicit function theorem, $E(\lambda)$ and $c(\lambda)$ exist as smooth functions near $\lambda=0$. Differentiate at $\lambda=0$, use (18), and write $E^{(1)}$ for $dE/d\lambda$:

$$\left(W-E^{(1)}S\right)c+M^{\rm MT}(E_0)\,\frac{dc}{d\lambda}=0. \tag{19}$$

Multiply from the left by $c^\dagger$. The last term drops out, since Hermiticity gives $c^\dagger M^{\rm MT}(E_0)=0$. Thus $E(\lambda)=E_0+\lambda E^{(1)}+O(\lambda^2)$, with

$$\boxed{\,E^{(1)}=\frac{c^\dagger Wc}{c^\dagger S(E_0)\,c}\,} \tag{20}$$

The numerator is an integral over the interstitial region. The denominator is the norm of the unperturbed state over the whole cell, spheres included. The change of the basis functions with energy is accounted for, because it is contained in (18).

With the normalised density $n=|\psi|^2/c^\dagger Sc$, equation (20) reads $E^{(1)}=\int_IV_{\rm pw}\,n\,d^3r$. If $V_0=\bar V_I$, then $V_{\rm pw}$ integrates to zero over $I$, and the interstitial average $\bar n_I$ of the density may be subtracted without changing the integral:

$$E^{(1)}=\int_I(V_I-\bar V_I)\,(n-\bar n_I)\,d^3r. \tag{21}$$

With this zero, the shift measures the correlation between the variations of potential and density in $I$. A non-degenerate state that consists of a single APW has a constant interstitial density and no first-order shift, in agreement with $W_{ii}=0$.

### A degenerate level

Suppose the null space at $E_0$ has dimension $p$, and collect a basis of it as the columns of a matrix $C$. A differentiable branch that starts from this level has $c(0)=Cx$ for some $p$-component vector $x$. Multiplying (19) by $C^\dagger$ again removes the last term. The first-order shifts are therefore the roots of

$$\det\left[C^\dagger WC-E^{(1)}\,C^\dagger S(E_0)\,C\right]=0, \tag{22}$$

which reduces to (20) for $p=1$.

## Illustration: a model of the vanadium chains in V₃Si

### Geometry and potential

V₃Si has the cubic A15 structure, with lattice constant $a$ = 4.7243 Å (compiled value, listed by Zeng 2023). In units of $a$, this structure places Si at $(0,0,0)$ and $(\tfrac12,\tfrac12,\tfrac12)$, and V at $(\pm\tfrac14,0,\tfrac12)$, $(\tfrac12,\pm\tfrac14,0)$ and $(0,\tfrac12,\pm\tfrac14)$. The V atoms form three mutually perpendicular families of chains, with spacing $a/2$ = 2.36 Å along a chain. The shortest V–Si distance is $\sqrt5\,a/4$ = 2.64 Å.

We assume sphere radii $R_{\rm V}$ = 1.15 Å and $R_{\rm Si}$ = 1.4 Å. These spheres do not overlap, and they leave an interstitial fraction $f_I$ = 0.419. The mass $m$ is that of the free electron, and the energy zero is $V_0=\bar V_I=0$. As a model potential we assume a flat well of depth $V_{\rm w}$ = 6 eV in each V sphere and zero potential in each Si sphere. For the warping we assume

$$V_{\rm pw}=U\,(g-\bar g),\qquad g=\cos X\cos Y+\cos Y\cos Z+\cos Z\cos X, \tag{23}$$

with $(X,Y,Z)=2\pi\mathbf r/a$ and an assumed amplitude $U$ = 1 eV. The constant $\bar g$ is the interstitial average of $g$. All energies below belong to this model, in the basis specified, and are not properties of the material.

On the line $Y=\pi$, $Z=0$, the function $g$ equals $-1$ for every $X$. This is its minimum: $g$ is linear in each cosine, so its extremes occur where all three cosines are $\pm1$, and there it is 3 or $-1$. The line passes the nearest V atoms at a distance $a/4>R_{\rm V}$ and the nearest Si atoms at $a/2>R_{\rm Si}$, so it lies wholly in $I$. The warping therefore has troughs in $I$ along this line and its cyclic permutations.

We use (23) inside the spheres as the continuation. Its nonzero coefficients are $V_{\rm pw}(\mathbf G)=U/4$ on the twelve vectors of the star $\{110\}$, and $V_{\rm pw}(0)=-U\bar g$. The sum (11) then has thirteen terms.

### The warping elements

For $\mathbf G=(2\pi/a)(n_1,n_2,n_3)$, summing $e^{-i\mathbf G\cdot\boldsymbol\tau_\alpha}$ over each species gives $s_{\rm Si}=1+(-1)^{n_1+n_2+n_3}$ and

$$s_{\rm V}=2\left[(-1)^{n_3}\cos\frac{\pi n_1}{2}+(-1)^{n_1}\cos\frac{\pi n_2}{2}+(-1)^{n_2}\cos\frac{\pi n_3}{2}\right]. \tag{24}$$

Every vector needed below has an even index sum. For such vectors $s_{\rm Si}=2$, and $s_{\rm V}$ is unchanged by permutations and sign changes of the indices. Hence $\Theta$ and $W$ each take one value on a star, which we show as a subscript.

Setting (15) to zero gives $\bar g=3\Theta_{110}/f_I$ = −0.192. The cell average $V_{\rm pw}(0)$ is thus 192 meV, although $W_{ii}=0$.

Subtracting the twelve $\{110\}$ vectors from any one of them produces vectors $\mathbf q$ in five stars. The table lists how often each occurs, the cosine of the angle between the two vectors subtracted, and the values of (24), (4) and (11).

| Star of $\mathbf q$ | Count | $\cos\gamma$ | $s_{\rm V}$ | $\Theta(\mathbf q)$ | $W(\mathbf q)$ (meV) |
|---|---|---|---|---|---|
| 000 | 1 | 1 | 6 | 0.419 | 0 |
| 110 | 4 | 1/2 | −2 | −0.0269 | 26.4 |
| 200 | 2 | 0 | 2 | −0.0721 | −42.4 |
| 211 | 4 | −1/2 | 2 | −0.0153 | −18.8 |
| 220 | 1 | −1 | −2 | 0.0194 | 5.66 |

For example,

$$W_{110}=\frac U4\left(f_I+4\Theta_{110}+2\Theta_{200}+4\Theta_{211}+\Theta_{220}\right)-U\bar g\,\Theta_{110}.$$

This is 0.106 times the coefficient $U/4$ that the continued function has at the same wave vector. The difference is the contribution of the sphere interiors, which the convolution removes.

### The shift of a level at the zone centre

Take $\mathbf k=0$ and the thirteen APWs with $\mathbf G_i=0$ and $\mathbf G_i\in\{110\}$, and cut the angular sums after $l=8$. Consider vectors with coefficient $c_0$ on $\mathbf G_i=0$ and $c_1/\sqrt{12}$ on each member of the star. Every member of the star sees the same counts and angles, so $M^{\rm MT}$, $S$ and $W$ map such vectors into vectors of the same form. Each of these matrices, called $A$, reduces to a symmetric $2\times2$ block

$$\tilde A_{00}=A_{00},\qquad \tilde A_{01}=\sqrt{12}\,A_{0i},\qquad \tilde A_{11}=\sum_{j\in\{110\}}A_{ij},$$

where $i$ is any member of the star. The table gives $\tilde W_{00}=0$, $\tilde W_{01}$ = 91.4 meV and $\tilde W_{11}$ = −49.0 meV. The last of these is a sum of off-diagonal elements of $W$, which is why it can differ from zero.

For $-V_{\rm w}<E<0$, the radial solutions are $j_l(\kappa\rho)$ in the V spheres, with $\kappa^2=(E+V_{\rm w})/b$. In the Si spheres they are the modified spherical Bessel functions $i_l(\kappa'\rho)$, with $\kappa'^2=-E/b$. The lowest root of $\det\tilde M^{\rm MT}=0$ is $E_0$ = −2.414 eV. With $c_0=1$, its null vector has $c_1$ = −0.107. Equation (16) gives the norm $c^\dagger Sc$ = 1.082, of which 0.441 comes from the interstitial region. Equation (20) then yields

$$E^{(1)}=\frac{2c_1\tilde W_{01}+c_1^2\,\tilde W_{11}}{c^\dagger Sc},$$

whose value is −18.7 meV.

The sign follows from (21). In $I$ the wave function is proportional to $1+4c_1g/\sqrt{12}$, which for this negative $c_1$ is positive and decreases as $g$ increases. The density is therefore higher where the potential is lower, in the troughs, and the level moves down.

Solving (12) for the same block, without expansion, moves the level by −19.9 meV. This differs from the first-order value by −1.20 meV. With $U$ halved, the difference is −0.300 meV. It is smaller by a factor close to 4, in agreement with a remainder whose leading term is of second order in the warping.